\section*{The spherical square well: phase shift and scattering length}

\subsection*{1. Premises and conventions}

Two particles of masses $m_1$ and $m_2$ collide without changing their internal states. Their relative motion obeys the nonrelativistic Schr\"odinger equation
\begin{equation}
-\frac{\hbar^2}{2\mu}\nabla^2\psi+V(r)\psi=E\psi,\qquad \mu=\frac{m_1m_2}{m_1+m_2},
\label{eq:schr}
\end{equation}
where $r$ is their separation and $\psi$ is required to be bounded. The potential is a well of radius $a$ and depth $V_0>0$:
\begin{equation}
V(r)=\begin{cases}-V_0, & r<a,\\ 0, & r>a.\end{cases}
\end{equation}
For a collision energy $E>0$ we define the positive wave numbers $k$, $K_0$ and $K$ by
\begin{equation}
k^2=\frac{2\mu E}{\hbar^2},\qquad K_0^2=U_0=\frac{2\mu V_0}{\hbar^2},\qquad K^2=k^2+U_0 .
\end{equation}
Thus $U_0$ is the depth expressed as an inverse length squared.

A central potential conserves orbital angular momentum, so each partial wave obeys an equation of its own. We treat the $s$ wave, which has zero angular momentum, and write it as $\psi=u(r)/r$. Its phase shift $\delta_0$ and the scattering length $a_s$ are defined by
\begin{equation}
u(r)\propto\sin(kr+\delta_0)\quad(r>a),\qquad a_s=-\lim_{k\to0}\frac{\tan\delta_0}{k}.
\label{eq:def}
\end{equation}
With these signs an impenetrable sphere of radius $a$, for which $u\propto\sin k(r-a)$, has $\delta_0=-ka$ and $a_s=+a$.

\subsection*{2. The radial solutions}

For a function of $r$ alone, $\nabla^2\psi=r^{-2}(r^2\psi')'$, where a prime means $d/dr$. With $\psi=u/r$ we have $r^2\psi'=ru'-u$, whose derivative is $ru''$. Hence $\nabla^2\psi=u''/r$, and Eq.~\eqref{eq:schr} becomes
\begin{equation}
u''+K^2u=0\quad(r<a),\qquad u''+k^2u=0\quad(r>a).
\label{eq:radial}
\end{equation}

\paragraph{Predict.} Each region admits a sine and a cosine. Before reading on, decide which of these four functions must be discarded, and why.

\medskip
The inner cosine must go, because $\cos(Kr)/r$ is unbounded at the origin. The outer region does not contain the origin, so both of its functions remain, and they combine into one shifted sine:
\begin{equation}
u(r)=\begin{cases}A\sin Kr, & r<a,\\ B\sin(kr+\delta_0), & r>a.\end{cases}
\label{eq:u}
\end{equation}
The radial equation has real coefficients and the condition $u(0)=0$ fixes its solution up to a constant factor. We may therefore choose $u$ real, and $\delta_0$ is real.

\subsection*{3. Matching at the edge}

\paragraph{Predict.} The potential jumps at $r=a$. Does the slope of $u$ jump as well? Will the matching conditions be enough to fix $\delta_0$, given that $A$ and $B$ are also unknown?

\medskip
Integrate the radial equation across a shell of half-width $b$ around the edge:
\begin{equation}
u'(a+b)-u'(a-b)=\frac{2\mu}{\hbar^2}\int_{a-b}^{a+b}[V(r)-E]\,u(r)\,dr .
\end{equation}
The integrand is bounded, so the right side tends to zero with $b$. The slope is continuous, and so is $u$ itself. Applied to Eq.~\eqref{eq:u}, the two conditions read
\begin{equation}
A\sin Ka=B\sin(ka+\delta_0),\qquad AK\cos Ka=Bk\cos(ka+\delta_0).
\label{eq:match}
\end{equation}
Two conditions suffice, because the overall normalization is free and the unknowns are just $A/B$ and $\delta_0$. For $\cos Ka\neq0$, dividing the first equation by the second removes both amplitudes:
\begin{equation}
\tan(ka+\delta_0)=\frac{k}{K}\tan Ka .
\label{eq:tan}
\end{equation}
Solving for the phase shift gives the first main result,
\begin{equation}
\boxed{\;\delta_0=-ka+\arctan\!\left[\frac{k}{K}\tan Ka\right]\pmod{\pi}\;}
\label{eq:delta}
\end{equation}
The first term is the phase shift of the impenetrable sphere. The second is the phase that the outer wave has at the edge of the well. If $\cos Ka=0$, the second of Eqs.~\eqref{eq:match} gives $ka+\delta_0=\pi/2$ modulo $\pi$, which is also the limit of Eq.~\eqref{eq:delta}.

\subsection*{4. Choosing a continuous branch}

\paragraph{Predict.} Let $\arctan$ denote the principal value, between $-\pi/2$ and $\pi/2$. What happens to Eq.~\eqref{eq:delta} when $Ka$ rises through an odd multiple of $\pi/2$? Does the wave function jump there?

\medskip
The tangent passes from $+\infty$ to $-\infty$, so the arctangent drops by $\pi$. The wave function does not jump, since a change of $\delta_0$ by $\pi$ is undone by reversing the sign of $B$. We cancel each drop by adding $\pi$:
\begin{equation}
\delta_0=-ka+\arctan\!\left[\frac{k}{K}\tan Ka\right]+j\pi,\qquad j=\left\lfloor\frac{Ka}{\pi}+\frac12\right\rfloor ,
\label{eq:branch}
\end{equation}
where $\lfloor\cdot\rfloor$ is the integer part. From here on $\delta_0$ means this branch.

To see its properties, put $q=k/K$ and $t=\tan Ka$, and note that $j\pi=Ka-\arctan t$. Since $1+qt^2>0$, the subtraction formula for arctangents gives $\arctan t-\arctan qt=\arctan[(1-q)t/(1+qt^2)]$. Multiplying numerator and denominator by $K\cos^2Ka$ yields
\begin{equation}
\delta_0=(K-k)a-\arctan\frac{(K-k)\sin Ka\cos Ka}{K\cos^2Ka+k\sin^2Ka}.
\label{eq:smooth}
\end{equation}
The denominator is at least $k$, so this expression is continuous and also covers $\cos Ka=0$. Because $K-k=U_0/(K+k)$, it tends to zero both for $U_0\to0$ and for $k\to\infty$.

\paragraph{Predict.} The wave oscillates faster inside the well than outside. What sign do you expect for $\delta_0$?

\medskip
Let the radius grow from zero at fixed $k$ and $U_0$. Differentiating Eq.~\eqref{eq:branch} gives
\begin{equation}
\frac{\partial\delta_0}{\partial a}=-k+\frac{k(1+t^2)}{1+q^2t^2}=\frac{k(1-q^2)t^2}{1+q^2t^2}=\frac{U_0}{k}\sin^2(ka+\delta_0).
\end{equation}
The last step uses $1-q^2=U_0/K^2$ and, from Eq.~\eqref{eq:tan}, $\sin^2(ka+\delta_0)=q^2t^2/(1+q^2t^2)$. The derivative is positive except at isolated radii, and $\delta_0=0$ at $a=0$. The attractive well therefore has a positive phase shift.

\subsection*{5. From phase shift to cross section}

The scattering amplitude $f(\theta)$ is defined by the large-distance form $\psi\simeq e^{ikr\cos\theta}+f(\theta)e^{ikr}/r$, where $\theta$ is measured from the incident direction. The $s$ wave is the average of $\psi$ over directions. The plane wave averages to $\sin(kr)/(kr)$, and we call the average of the amplitude $f_0$. Allowing a complex normalization $B$, we need
\begin{equation}
\frac{\sin kr}{k}+f_0e^{ikr}=B\sin(kr+\delta_0).
\end{equation}

\paragraph{Predict.} Write both sines as exponentials. Which of the two waves, $e^{ikr}$ or $e^{-ikr}$, fixes $B$ without involving $f_0$?

\medskip
The incoming wave $e^{-ikr}$ does, since the scattered wave is purely outgoing. Its coefficients give $B=e^{i\delta_0}/k$. The coefficients of $e^{ikr}$ then give $1/(2ik)+f_0=e^{2i\delta_0}/(2ik)$, so that
\begin{equation}
f_0=\frac{e^{i\delta_0}\sin\delta_0}{k}=\frac{\tan\delta_0}{k\,(1-i\tan\delta_0)}.
\label{eq:f}
\end{equation}
Different partial waves are orthogonal in angle, so their contributions to the total cross section add. For distinguishable particles the $s$ wave contributes $4\pi|f_0|^2$. For identical bosons in the same internal state, exchange symmetry replaces the amplitude by $f(\theta)+f(\pi-\theta)$, whose $s$-wave part is $2f_0$. Opposite directions then describe the same final state, so we integrate over half the sphere and obtain $2\pi|2f_0|^2$. Together,
\begin{equation}
\sigma_0=\frac{4\pi g}{k^2}\sin^2\delta_0 ,
\label{eq:sigma}
\end{equation}
with $g=1$ for distinguishable particles and $g=2$ for such bosons.

\subsection*{6. The scattering length}

\paragraph{Predict.} As $k\to0$, the problem contains one dimensionless parameter. Identify it, and use Eq.~\eqref{eq:delta} to guess how $a_s/a$ depends on it.

\medskip
The parameter is the well strength $x=K_0a$. Assume $\cos x\neq0$. Writing $\delta_0=(ka+\delta_0)-ka$ and using Eq.~\eqref{eq:tan} in the subtraction formula for tangents, we find
\begin{equation}
\frac{\tan\delta_0}{k}=\frac{\dfrac{\tan Ka}{K}-\dfrac{\tan ka}{k}}{1+\dfrac{k}{K}\tan Ka\,\tan ka}.
\end{equation}
As $k\to0$, $K$ tends to $K_0$, $\tan(ka)/k$ tends to $a$, and the denominator tends to 1 because $\tan x$ is finite. The definition~\eqref{eq:def} gives the second main result,
\begin{equation}
\boxed{\;a_s=a\left[1-\frac{\tan K_0a}{K_0a}\right]\;}
\label{eq:as}
\end{equation}
It holds under the premises of Section~1 for every depth with $\cos K_0a\neq0$. Since $\tan\delta_0\to0$, Eqs.~\eqref{eq:f} and \eqref{eq:sigma} have the limits
\begin{equation}
f_0\to-a_s,\qquad \sigma_0\to4\pi g\,a_s^2 .
\label{eq:limit}
\end{equation}

\paragraph{Predict.} At zero energy the outer equation is $u''=0$, so $u$ is a straight line. Where does this line cross zero?

\medskip
Divide the outer solution by $k\cos\delta_0$ and take the limit at fixed $r$:
\begin{equation}
\frac{\sin(kr+\delta_0)}{k\cos\delta_0}=\frac{\sin kr}{k}+\frac{\tan\delta_0}{k}\cos kr\;\longrightarrow\;r-a_s .
\end{equation}
The line, extended if necessary, crosses zero at $r=a_s$. This gives a second route to the result. At the edge the line has $u/u'=a-a_s$, while the inner solution $\sin K_0r$ has $u/u'=\tan(K_0a)/K_0$. Equating the two reproduces Eq.~\eqref{eq:as}.

\subsection*{7. Poles and zeros}

\paragraph{Predict.} Deepen the well from zero at fixed radius. Does $a_s$ start out positive or negative? Can it ever rise with increasing depth? What is the slope of the outer line when $a_s$ diverges?

\medskip
For $x<\pi/2$ the series $\tan x=x+x^3/3+2x^5/15+\cdots$ gives
\begin{equation}
\frac{a_s}{a}=-\frac{x^2}{3}-\frac{2x^4}{15}-\cdots ,
\end{equation}
so a shallow well has a negative scattering length. At any strength with $\cos x\neq0$,
\begin{equation}
\frac{d}{dx}\frac{a_s}{a}=\frac{\tan x}{x^2}-\frac{1}{x\cos^2x}=-\frac{2x-\sin2x}{2x^2\cos^2x}<0 ,
\label{eq:slope}
\end{equation}
because $\sin2x<2x$ for $x>0$. The scattering length thus falls with increasing depth wherever it is finite. It diverges at the poles of the tangent,
\begin{equation}
K_0a=x_n=\left(n+\tfrac12\right)\pi,\qquad n=0,1,2,\dots
\label{eq:poles}
\end{equation}
There the inner solution reaches the edge with zero slope, so the outer line is horizontal and has no crossing. Put $x=x_n+\epsilon$. Then $\tan x=-\cot\epsilon$, and
\begin{equation}
\frac{a_s}{a}=1+\frac{\cot\epsilon}{x_n+\epsilon}\simeq\frac{1}{x_n\epsilon}\qquad(\epsilon\to0).
\label{eq:near}
\end{equation}
Hence $a_s$ runs to $-\infty$ just below each pole and returns from $+\infty$ just above it.

\paragraph{Predict.} At $x=x_n$ the limit~\eqref{eq:limit} does not apply. What does the cross section do at small but nonzero $k$?

\medskip
Return to Eq.~\eqref{eq:tan} and write $Ka=x_n+\xi$, where $\xi=(K-K_0)a=k^2a/(K+K_0)$. Since $\cot Ka=-\tan\xi$,
\begin{equation}
\cot(ka+\delta_0)=-\frac{K}{k}\tan\xi\simeq-\frac{ka}{2}\qquad(k\to0).
\end{equation}
The right side tends to zero, so $\delta_0\to\pi/2$ modulo $\pi$ and $\sin^2\delta_0\to1$. The cross section is finite at each $k>0$ and behaves as $4\pi g/k^2$, the largest value that Eq.~\eqref{eq:sigma} allows.

\paragraph{Predict.} How many zeros of $a_s$ lie between two neighboring poles, and which pole are they closer to?

\medskip
Between $x_{n-1}$ and $x_n$, with $n\geq1$, the scattering length falls continuously and strictly from $+\infty$ to $-\infty$. It therefore has a single zero $z_n$ there, and by Eq.~\eqref{eq:as} the condition for it is
\begin{equation}
\tan K_0a=K_0a,\qquad\text{that is,}\qquad \tan z_n=z_n .
\label{eq:zeros}
\end{equation}
The tangent must be positive, so $n\pi<z_n<x_n$: the zero is closer to the upper pole. Below $x_0$ there is no zero with $x>0$, because $a_s$ falls from its initial value of zero. The first root is $z_1=4.4934$. From $\tan z_n=\cot(x_n-z_n)$ we obtain the gap
\begin{equation}
x_n-z_n=\arctan\frac{1}{z_n}<\frac{1}{z_n},
\label{eq:gap}
\end{equation}
which shrinks as $n$ grows. At a zero the outer line passes through the origin, as it does for a free particle, and $\sigma_0\to0$ as $k\to0$ although the well is present.

\subsection*{8. The poles count the bound states}

\paragraph{Predict.} A bound state decays outside the well as $e^{-\kappa r}$. What shape does this tail take as the binding energy goes to zero, and at which strengths have you met that shape?

\medskip
The tail becomes a horizontal line, which is the outer solution at $x=x_n$. To prove the connection, set $E=-E_b=-\hbar^2\kappa^2/(2\mu)$. The mean kinetic energy is positive, so $E_b<V_0$ and $0<\kappa<K_0$. The inner solution is $\sin K_br$ with $K_b^2=K_0^2-\kappa^2$. With $y=K_ba$ and $w=\kappa a$, continuity of $u'/u$ requires
\begin{equation}
y\cot y=-w,\qquad y^2+w^2=x^2 .
\label{eq:bound}
\end{equation}
Since $w>0$, the cotangent is negative, and $y$ lies in one of the intervals $x_n<y<(n+1)\pi$. Eliminating $w$ gives $x=y/|\sin y|$. Across such an interval $y$ rises while $|\sin y|$ falls from 1 to 0, so $y/|\sin y|$ rises strictly from $x_n$ to infinity. The interval holds one solution if $x>x_n$ and none otherwise. Each pole of $a_s$ thus marks the entry of a new $s$-wave bound state, and between poles their number is
\begin{equation}
N=\left\lfloor\frac{x}{\pi}+\frac12\right\rfloor .
\label{eq:count}
\end{equation}
Now let $k\to0$ in Eq.~\eqref{eq:branch}, with $\cos x\neq0$. The first two terms vanish and $j$ tends to $N$, so
\begin{equation}
\delta_0\simeq N\pi-ka_s\qquad(k\to0).
\label{eq:lev}
\end{equation}
The limit $N\pi$ is Levinson's theorem for this well. A positive $a_s$ is compatible with a positive $\delta_0$: it means that the phase shift approaches $N\pi$ from below.

\paragraph{Predict.} Just above a pole, both $a_s$ and the decay length $1/\kappa$ of the newest state are large. How are they related?

\medskip
Put $y=x_n+\eta$ with $\eta$ small and positive. Equation~\eqref{eq:bound} gives $w=y\tan\eta\simeq x_n\eta$. The difference $x-y=w^2/(x+y)$ is of second order in $\eta$, so $\epsilon\simeq\eta$ and $\kappa a\simeq x_n\epsilon$. Comparison with Eq.~\eqref{eq:near} shows that
\begin{equation}
\kappa a_s\to1,\qquad E_b\simeq\frac{\hbar^2}{2\mu a_s^2}\qquad(\epsilon\to0^+).
\label{eq:shallow}
\end{equation}

\subsection*{9. Numerical illustration: a model Na--Na triplet well}

We represent the triplet interaction of two sodium atoms by a single square well with an assumed depth $V_0=22$~meV and an assumed radius $a=0.5$~nm. The model treats the atoms as identical bosons in the same internal state, so $g=2$. Each has the given mass 22.99~amu, so $\mu=11.495$~amu. All results below belong to this model and are not properties of real sodium.

These inputs give $K_0=110.00$~nm$^{-1}$, $x=54.999$ and $x/\pi=17.507$.

\paragraph{Predict.} From $x/\pi$ alone, find the number of $s$-wave bound states, and decide whether $a_s$ is larger or smaller than $a$.

\medskip
Equation~\eqref{eq:count} gives $N=18$. The strength lies just above the pole with $n=17$, at a distance $\epsilon=0.0211$. The tangent is therefore negative, $\tan x=-47.4$, and $a_s$ exceeds $a$. Equations~\eqref{eq:as} and \eqref{eq:limit} give
\begin{equation}
a_s=0.9312\ \mathrm{nm},\qquad 8\pi a_s^2=21.79\ \mathrm{nm}^2 .
\end{equation}
At nonzero energy, Eqs.~\eqref{eq:branch} and \eqref{eq:sigma} yield the following values, with $k_B$ the Boltzmann constant.

\begin{center}
\begin{tabular}{ccccc}
\hline
$E/k_B$ (mK) & $ka$ & $\delta_0-N\pi$ (rad) & $-\tan\delta_0/k$ (nm) & $\sigma_0$ (nm$^2$)\\
\hline
0.01 & 0.0109 & $-0.0203$ & 0.9313 & 21.79\\
1 & 0.109 & $-0.202$ & 0.9406 & 21.34\\
10 & 0.344 & $-0.619$ & 1.036 & 17.88\\
\hline
\end{tabular}
\end{center}

The phase shift approaches $N\pi$ from below, as Eq.~\eqref{eq:lev} requires. At the lowest energy the last two columns agree with $a_s$ and $8\pi a_s^2$ to better than one part in a thousand.

Solving Eq.~\eqref{eq:bound} for the least bound state gives $E_b/k_B=57.0$~mK and $\kappa a_s=1.53$. The limit~\eqref{eq:shallow} has not been reached: although $\epsilon$ is small, $x_n\epsilon=1.16$ exceeds 1, and the constant term in Eq.~\eqref{eq:near} supplies more than half of $a_s$.

\paragraph{Predict.} At fixed radius, must the depth be lowered by more or by less than one percent to make $a_s$ diverge, and then vanish?

\medskip
Less is enough for both, because $\epsilon$ and the gap~\eqref{eq:gap} are small compared with $x$. With $V_0=\hbar^2x^2/(2\mu a^2)$, the pole $x_n$ corresponds to a depth of 21.983~meV and the zero $z_n=54.960$ to 21.969~meV. Lowering the depth by 0.077\,\% sends the model's scattering length to $+\infty$. It then returns from $-\infty$ and passes through zero when the total reduction is 0.14\,\%.